**First contact of the free-electron sphere with the Brillouin-zone boundary in sc, fcc and bcc lattices**

For free electrons with two spin states at zero temperature and one atom per primitive cell of volume $\Omega$, the Fermi sphere first touches the zone boundary at $Z_c=\Omega k_c^3/(3\pi^2)$ electrons per atom, where $k_c=|\mathbf G_{\min}|/2$ is half the shortest reciprocal vector; this is $\pi/3$ (sc, 6 points X), $\sqrt3\pi/4$ (fcc, 8 points L) and $\sqrt2\pi/3$ (bcc, 12 points N). The program asserts the unitarity of the Bloch phase matrix on a periodic mesh and its failure off the mesh, the selection rules for reciprocal vectors, and the exact values of $Z_c$ obtained symbolically from the primitive vectors. It builds the zone as a polyhedron for two cube edges $a$ and asserts its volume $V_{BZ}=(2\pi)^3/\Omega$, its inradius and its contact points. It counts the states of a crystal of $64^3$ cells and asserts agreement with $Z_c$ to 1% and, for $Z=2$, with the number of electrons outside the zone, $2f\pi h^2(3k_F-h)/(3V_{BZ})$ with $f$ nearest faces and $h=k_F-k_c$, to 0.01 electron per atom. For fcc with a potential $V$ on the $\{111\}$ vectors it asserts that L lies below a random sample of boundary states, that the level at L follows the two-wave value up to small corrections, and that contact comes at smaller $Z$. For $a=4.0$ Å the output shows $Z_c=1.0472$, $1.3603$, $1.4810$, contact energies $2.3502$, $7.0506$, $4.7004$ eV, spill-over $0.3168$, $0.1674$, $0.1583$ electrons per atom at $Z=2$, and fcc contact at $1.243$ for $V=0.50$ eV.

## Check in Python

```python
# Free electrons (two spin states, T=0) on a Bravais lattice, one atom per cell.
# Result under test: the Fermi sphere first touches the first-zone boundary at
#   Zc = Omega*kc^3/(3 pi^2), kc = |G_min|/2:
#   sc pi/3 (6 X points), fcc sqrt(3)pi/4 (8 L), bcc sqrt(2)pi/3 (12 N).
# Also: spill-over at Z=2, Zout = 2 f pi h^2 (3kF-h)/(3 Vbz), h = kF-kc, f faces,
# and earlier contact for fcc with a potential V on the {111} vectors.
# a cube edge, Omega cell volume, Vbz zone volume, A/B direct/reciprocal rows.
import itertools as it
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.spatial import ConvexHull

pi = np.pi
C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20      # eV angstrom^2
HARTREE = sc.physical_constants['Hartree energy in eV'][0]
a = 4.0
TWICE_A = {'sc': [[2, 0, 0], [0, 2, 0], [0, 0, 2]],
           'fcc': [[0, 1, 1], [1, 0, 1], [1, 1, 0]],
           'bcc': [[-1, 1, 1], [1, -1, 1], [1, 1, -1]]}
Z_EXACT = {'sc': sp.pi / 3, 'fcc': sp.sqrt(3) * sp.pi / 4, 'bcc': sp.sqrt(2) * sp.pi / 3}
KC_A = {'sc': pi, 'fcc': 3**0.5 * pi, 'bcc': 2**0.5 * pi}
CELL = {'sc': 1.0, 'fcc': 0.25, 'bcc': 0.5}
POINT = {'sc': ('X', [0, 0, .5], 6), 'fcc': ('L', [.5, .5, .5], 8), 'bcc': ('N', [0, .5, .5], 12)}
RULE = {'sc': lambda n: True,
        'fcc': lambda n: n[0] % 2 == n[1] % 2 == n[2] % 2,
        'bcc': lambda n: sum(n) % 2 == 0}
INTS = [n for n in it.product(range(-2, 3), repeat=3) if any(n)]

def lattice(name, edge):
    A = np.array(TWICE_A[name], float) * edge / 2
    B = 2 * pi * np.linalg.inv(A).T
    return A, B, np.array(INTS, float) @ B

def zone_polyhedron(G):
    norm = np.linalg.norm(G, axis=1)
    near = G[norm <= 1.75 * norm.min()]
    M = near[np.array(list(it.combinations(range(len(near)), 3)))]
    M = M[np.abs(np.linalg.det(M)) > 1e-8]
    v = np.linalg.solve(M, 0.5 * (M**2).sum(axis=2)[:, :, None])[:, :, 0]
    v = v[np.all(2 * v @ G.T <= norm**2 + 1e-9, axis=1)]
    v = v[np.unique(np.round(v, 7) + 0.0, axis=0, return_index=True)[1]]
    hull = ConvexHull(v)
    dist = -hull.equations[:, 3]
    nearest = dist < dist.min() + 1e-8
    return hull.volume, dist.min(), hull.equations[nearest, :3] * dist.min()

def fill_crystal(name, N, kF):
    A, B, G = lattice(name, a)
    m = np.arange(-(3 * N) // 4, (3 * N) // 4 + 1)
    k = np.stack(np.meshgrid(m, m, m, indexing='ij'), -1).reshape(-1, 3) @ B / N
    cover = 0.74 * 2 * pi / np.linalg.norm(A, axis=1).max()   # ball fully enumerated
    k2 = (k**2).sum(1)
    k, k2 = k[k2 < cover**2], k2[k2 < cover**2]
    beyond = np.zeros(len(k), int)
    on = np.zeros(len(k), bool)
    for g in G[np.linalg.norm(G, axis=1) <= 2 * cover]:
        s = 2 * k @ g - g @ g
        beyond += s > 1e-9
        on |= np.abs(s) <= 1e-9
    first = k2[(beyond > 0) | on].min()
    assert kF < cover and first < kF**2
    occ = k2 < kF**2
    assert beyond[occ].max() <= 1
    out = np.sum(occ & (beyond > 0)) + 0.5 * np.sum(occ & on & (beyond == 0))
    return 2 * np.sum(k2 < first - 1e-9) / N**3, first**0.5, 2 * out / N**3, 2 * occ.sum() / N**3

print(f"hbar^2/2m = {C:.5f} eV A^2; hartree = {HARTREE:.4f} eV")
print(f"a = {a:.1f} A; 2pi/a = {2*pi/a:.5f} 1/A")
for name in TWICE_A:
    A, B, G = lattice(name, a)
    # Bloch phases on a 3x4x5 periodic crystal
    idx = np.array(list(it.product(range(3), range(4), range(5))), float)
    R, K = idx @ A, (idx / [3, 4, 5]) @ B
    U = np.exp(1j * K @ R.T) / np.sqrt(60)
    assert np.abs(U @ U.conj().T - np.eye(60)).max() < 1e-12
    assert np.abs(np.exp(1j * (K + G[7]) @ R.T) / np.sqrt(60) - U).max() < 1e-12
    W = np.exp(1j * 0.9 * K @ R.T) / np.sqrt(60)
    assert np.abs(W @ W.conj().T - np.eye(60)).max() > 0.05
    # selection rules
    for n in it.product(range(-3, 4), repeat=3):
        periodic = np.abs(np.exp(1j * A @ np.array(n) * 2 * pi / a) - 1).max() < 1e-9
        assert periodic == RULE[name](n)
    # exact arithmetic from the primitive vectors (a = 1)
    As = sp.Matrix(TWICE_A[name]) / 2
    Bs = As.inv().T
    g2 = min(sum(x**2 for x in sp.Matrix([list(n)]) * Bs) for n in INTS)
    assert sp.simplify(abs(As.det()) * (sp.pi * sp.sqrt(g2))**3 / (3 * sp.pi**2) - Z_EXACT[name]) == 0
    Zc = float(Z_EXACT[name])
    label, coords, faces = POINT[name]
    # zone polyhedron for two lattice constants
    for edge in (2.7, a):
        vol, rin, feet = zone_polyhedron(lattice(name, edge)[2])
        assert abs(vol * CELL[name] * edge**3 / (2 * pi)**3 - 1) < 1e-10
        assert abs(rin - KC_A[name] / edge) < 1e-10
        assert abs(2 * (4 * pi / 3) * rin**3 / vol - Zc) < 1e-10
        feet = np.unique(np.round(feet * edge / (2 * pi), 6) + 0.0, axis=0)
        assert len(feet) == faces
        assert np.allclose(np.sort(np.abs(feet), axis=1), coords, atol=1e-6)
    Om, kc = CELL[name] * a**3, KC_A[name] / a
    k1, k2 = (3 * pi**2 / Om)**(1 / 3), (6 * pi**2 / Om)**(1 / 3)
    h = k2 - kc
    cap = pi * h**2 * (3 * k2 - h) / 3
    Zout = 2 * faces * cap / vol
    Z8 = fill_crystal(name, 8, k2)[0]
    Z64, kfirst, out64, tot64 = fill_crystal(name, 64, k2)
    # tolerances: lattice-point discrepancy of a ball about 35 mesh steps in radius
    assert abs(kfirst - kc) < 1e-10 and abs(Z64 / Zc - 1) < 0.01
    assert abs(tot64 - 2) < 0.02 and abs(out64 - Zout) < 0.01
    assert abs(k1 / rin - Zc**(-1 / 3)) < 1e-10 and k1 < rin < k2
    print(f"--- {name}: contact at {len(feet)} points {label}")
    print(f"Omega = {Om:.3f} A^3; Vbz = {vol:.4f} 1/A^3")
    print(f"|Gmin| = {2*kc:.5f} 1/A; kc = {kc:.5f} 1/A")
    print(f"ball volume = {4*pi/3*kc**3:.4f} 1/A^3; ball/zone = {4*pi/3*kc**3/vol:.4f}")
    print(f"Zc = {Zc:.4f} e/atom; n = {Zc/Om:.5f} 1/A^3")
    print(f"E contact = {C*kc**2:.4f} eV = {C*kc**2/HARTREE:.5f} hartree")
    print(f"counted Zc: 8^3 cells {Z8:.4f}, 64^3 cells {Z64:.4f} e/atom")
    print(f"Z=1: kF = {k1:.5f} 1/A; kF/kc = {k1/kc:.4f}; EF = {C*k1**2:.4f} eV")
    print(f"Z=2: kF = {k2:.5f} 1/A; h = {h:.5f} 1/A; cap = {cap:.5f} 1/A^3")
    print(f"Z=2: outside zone {Zout:.4f} (caps), {out64:.4f} (counted) e/atom")

# fcc with potential V on {111}; wave vectors in units of 2pi/a
UNIT = C * (2 * pi / a)**2

def basis(cut):
    return np.array([n for n in it.product(range(-3, 4), repeat=3)
                     if RULE['fcc'](n) and sum(x * x for x in n) <= cut], float)

def bands(k, V, Gs):
    d2 = ((Gs[:, None, :] - Gs[None, :, :])**2).sum(2)
    pot = V * (np.abs(d2 - 3) < 1e-9)
    diag = np.arange(len(Gs))
    res = []
    for s in range(0, len(k), 2000):
        kk = k[s:s + 2000]
        H = np.repeat(pot[None], len(kk), axis=0)
        H[:, diag, diag] += UNIT * ((kk[:, None, :] + Gs[None])**2).sum(2)
        res.append(np.linalg.eigvalsh(H))
    return np.vstack(res)

small, large = basis(8), basis(12)
L = np.array([[.5, .5, .5]])
M = 48
tri = np.array(list(it.combinations_with_replacement(range(M), 3)))
tri = tri[(tri.sum(1) + 1.5) / M < 1.5]
distinct = 1 + (tri[:, 0] != tri[:, 1]) + (tri[:, 1] != tri[:, 2])
weight = 8 * np.array([0, 1, 3, 6])[distinct]
assert weight.sum() == 4 * M**3
mesh = (tri + 0.5) / M
u = np.random.default_rng(1).normal(size=(1500, 3))
Gn = small[(small**2).sum(1) > 0]
dots = u @ Gn.T
boundary = u * np.where(dots > 1e-12, (Gn**2).sum(1) / (2 * np.maximum(dots, 1e-12)), np.inf).min(1)[:, None]
V, E0, Zfcc = 0.5, 0.75 * UNIT, float(Z_EXACT['fcc'])
contact = {}
for v in (0.0, V):
    EL = bands(L, v, small)[0]
    assert bands(boundary, v, small)[:, 0].min() > EL[0] - 1e-9
    contact[v] = 2 * (weight * (bands(mesh, v, small) < EL[0]).sum(1)).sum() / weight.sum()
assert abs(contact[0.0] - Zfcc) < 0.01
assert contact[V] < Zfcc - 0.03
ELbig = bands(L, V, large)[0, 0]
assert abs(ELbig - EL[0]) < 0.01
# the two-wave result misses only terms of order V^2
assert abs(EL[0] - (E0 - V)) < 0.1
assert abs(bands(L, V / 10, large)[0, 0] - (E0 - V / 10)) < 1e-3
print(f"--- fcc, V(111) = {V:.2f} eV, {len(small)} plane waves, {weight.sum()} k points")
print(f"two-wave levels at L: {E0-V:.4f}, {E0+V:.4f} eV")
print(f"diagonalized at L: {EL[0]:.4f}, {EL[1]:.4f} eV")
print(f"lowest level at L, {len(large)} waves: {ELbig:.4f} eV")
print(f"contact Z: V=0 {contact[0.0]:.3f}, with V {contact[V]:.3f} e/atom")
print(f"fcc lattice, two atoms per primitive cell: Zc/2 = {Zfcc/2:.4f} e/atom")
print("OK")
```

Running it gives:

```
hbar^2/2m = 3.80998 eV A^2; hartree = 27.2114 eV
a = 4.0 A; 2pi/a = 1.57080 1/A
--- sc: contact at 6 points X
Omega = 64.000 A^3; Vbz = 3.8758 1/A^3
|Gmin| = 1.57080 1/A; kc = 0.78540 1/A
ball volume = 2.0294 1/A^3; ball/zone = 0.5236
Zc = 1.0472 e/atom; n = 0.01636 1/A^3
E contact = 2.3502 eV = 0.08637 hartree
counted Zc: 8^3 cells 0.9805, 64^3 cells 1.0457 e/atom
Z=1: kF = 0.77342 1/A; kF/kc = 0.9847; EF = 2.2790 eV
Z=2: kF = 0.97444 1/A; h = 0.18905 1/A; cap = 0.10233 1/A^3
Z=2: outside zone 0.3168 (caps), 0.3181 (counted) e/atom
--- fcc: contact at 8 points L
Omega = 16.000 A^3; Vbz = 15.5031 1/A^3
|Gmin| = 2.72070 1/A; kc = 1.36035 1/A
ball volume = 10.5448 1/A^3; ball/zone = 0.6802
Zc = 1.3603 e/atom; n = 0.08502 1/A^3
E contact = 7.0506 eV = 0.25910 hartree
counted Zc: 8^3 cells 1.2930, 64^3 cells 1.3589 e/atom
Z=1: kF = 1.22772 1/A; kF/kc = 0.9025; EF = 5.7428 eV
Z=2: kF = 1.54683 1/A; h = 0.18648 1/A; cap = 0.16221 1/A^3
Z=2: outside zone 0.1674 (caps), 0.1669 (counted) e/atom
--- bcc: contact at 12 points N
Omega = 32.000 A^3; Vbz = 7.7516 1/A^3
|Gmin| = 2.22144 1/A; kc = 1.11072 1/A
ball volume = 5.7399 1/A^3; ball/zone = 0.7405
Zc = 1.4810 e/atom; n = 0.04628 1/A^3
E contact = 4.7004 eV = 0.17274 hartree
counted Zc: 8^3 cells 1.4414, 64^3 cells 1.4796 e/atom
Z=1: kF = 0.97444 1/A; kF/kc = 0.8773; EF = 3.6177 eV
Z=2: kF = 1.22772 1/A; h = 0.11700 1/A; cap = 0.05112 1/A^3
Z=2: outside zone 0.1583 (caps), 0.1590 (counted) e/atom
--- fcc, V(111) = 0.50 eV, 27 plane waves, 442368 k points
two-wave levels at L: 6.5506, 7.5506 eV
diagonalized at L: 6.4867, 7.4904 eV
lowest level at L, 59 waves: 6.4845 eV
contact Z: V=0 1.360, with V 1.243 e/atom
fcc lattice, two atoms per primitive cell: Zc/2 = 0.6802 e/atom
OK
```
